# First electron level of a square InAs wire with Kane nonparabolicity

## Problem

A straight InAs wire has a square cross-section of side $L=10$ nm, $0<x<L$ and $0<y<L$, and is long in the $z$ direction. Its interior potential is flat. Energies $E$ are measured from the bulk conduction-band edge. Take the rough room-temperature values $m=0.023\,m_0$ for the band-edge electron mass and $E_g=0.35$ eV for the gap, where $m_0$ is the free-electron mass.

In the simplest Kane description, without spin-orbit splitting, remote bands or the free-electron kinetic term, a conduction envelope $\psi$ is coupled to a vector $\mathbf v$ of three valence envelopes:

$$E\psi=-iP\,\nabla\!\cdot\mathbf v,\qquad (E+E_g)\,\mathbf v=-iP\,\nabla\psi .$$

The real constant $P$ measures the coupling. The wall is hard for the conduction envelope, so $\psi=0$ there, and no separate condition is put on $\mathbf v$. Spin doubles each level and plays no other part.

1. Find the first electron level for a parabolic band of mass $m$.
2. Derive the equation that replaces the parabolic one in the Kane model, and find the first level. Explain why it moves.
3. Decide whether the correction may be computed to first order in $1/E_g$.
4. Find the effective mass for motion along the wire at the bottom of the first subband.
5. Estimate the main effects left out, including penetration into an oxide with a barrier of 2.5 eV and a mass of $0.25\,m_0$.

## Solution

### 1. The parabolic level

At the bottom of a subband there is no motion along $z$. The parabolic equation is

$$-\frac{\hbar^2}{2m}\left(\frac{\partial^2}{\partial x^2}+\frac{\partial^2}{\partial y^2}\right)\psi=\gamma\psi ,$$

where $\gamma$ denotes the parabolic energy. The functions that vanish on all four walls are

$$\psi_{ab}=\sin\frac{a\pi x}{L}\,\sin\frac{b\pi y}{L},\qquad a,b=1,2,\dots$$

Two derivatives in $x$ give the factor $-(a\pi/L)^2$, and similarly in $y$. The lowest state has $a=b=1$, so

$$k^2=\frac{2\pi^2}{L^2},\qquad \gamma=\frac{\hbar^2k^2}{2m}=\frac{\hbar^2\pi^2}{mL^2}.$$

With $\hbar^2/2m_0=0.03810$ eV nm² and $k^2=0.19739$ nm⁻²,

$$\gamma=\frac{0.03810\times0.19739}{0.023}\ \text{eV}=0.327\ \text{eV},$$

or 0.0120 hartree. This energy is nearly as large as the gap. A parabola fitted at the band edge is therefore being used far from the edge, and its result needs correction.

### 2. The Kane level

For an electron state $E>0$, so $E+E_g$ is not zero and the second envelope equation can be solved for $\mathbf v$:

$$\mathbf v=-\frac{iP}{E+E_g}\,\nabla\psi .$$

Insert this in the first equation. Since $E_g$ and $P$ are uniform inside the wire, the prefactor passes through the divergence, and $(-i)^2=-1$:

$$E\psi=-iP\,\nabla\!\cdot\left(-\frac{iP}{E+E_g}\nabla\psi\right)=-\frac{P^2}{E+E_g}\nabla^2\psi .$$

Multiplication by $E+E_g$ gives

$$E(E+E_g)\psi=-P^2\nabla^2\psi .$$

This is again the equation for eigenfunctions of the Laplacian, with the same condition $\psi=0$ on the wall. The sine functions of part 1 remain solutions, and the allowed values of $k^2$ are unchanged. What changes is the energy belonging to each of them:

$$E(E+E_g)=P^2k^2 .$$

The constant $P$ is fixed by the band-edge mass. As $k\to0$ on the electron branch, $E$ is negligible beside $E_g$, and $E\simeq P^2k^2/E_g$. This must equal $\hbar^2k^2/2m$, so

$$P^2=\frac{\hbar^2E_g}{2m}.$$

For the present values $P=0.761$ eV nm. Substituting $P^2$ and dividing by $E_g$ yields

$$E(1+\alpha E)=\frac{\hbar^2k^2}{2m}=\gamma,\qquad \alpha=\frac1{E_g}.$$

The quadratic equation $\alpha E^2+E-\gamma=0$ has the roots

$$E=\frac{-1\pm\sqrt{1+4\alpha\gamma}}{2\alpha}.$$

The upper sign gives the electron level, which tends to zero with $\gamma$. The lower sign gives a state that tends to $-E_g$, on the valence branch. On the electron branch $E(1+\alpha E)$ grows with $E$, so the smallest $k^2$ gives the lowest electron level.

Here $\alpha=2.857$ eV⁻¹ and $\alpha\gamma=0.934$. Therefore

$$E=\frac{\sqrt{1+4\times0.9342}-1}{2\times2.857\ \text{eV}^{-1}}
=\frac{2.1765-1}{5.714}\ \text{eV}=0.206\ \text{eV},$$

or 0.0076 hartree. Within this hard-wall model, the Kane correction lowers the first level from about 0.33 eV to about 0.21 eV. The size of the drop can be read from the quadratic equation itself:

$$\gamma-E=\alpha E^2=2.857\times(0.2059)^2\ \text{eV}=0.121\ \text{eV}.$$

The right-hand side is positive, so in this model the correction lowers every electron level of the hard-wall wire.

The direction of the shift follows from level repulsion. Written as

$$E=\frac{P^2k^2}{E+E_g},$$

the energy is the upward push that the valence states exert on the conduction state. The parabolic formula keeps the denominator at its band-edge value $E_g$. In the confined state the two sets of states are separated by more than $E_g$, the denominator is larger, and the push is weaker.

The accompanying change of character can also be found. From the expression for $\mathbf v$,

$$\int|\mathbf v|^2\,dA=\frac{P^2}{(E+E_g)^2}\int|\nabla\psi|^2\,dA .$$

Integration by parts, with no boundary term because $\psi=0$ on the wall, turns $\int|\nabla\psi|^2dA$ into $-\int\psi^*\nabla^2\psi\,dA=k^2\int|\psi|^2dA$. Using $P^2k^2=E(E+E_g)$,

$$\int|\mathbf v|^2\,dA=\frac{E}{E+E_g}\int|\psi|^2\,dA .$$

The conduction part of the total norm is thus

$$w_c=\frac{1}{1+E/(E+E_g)}=\frac{E+E_g}{2E+E_g}=\frac{0.556}{0.762}=0.73 .$$

About 27% of the first electron state lies in the valence envelopes, although its energy is well inside the conduction band.

These results can be tested without using the dispersion relation. The two coupled first-order equations were placed on staggered grids with 9 and 19 interior points per side, diagonalized, and extrapolated to zero spacing. The lowest positive eigenvalue is 0.2059 eV and its conduction weight is 0.7297, in agreement with the formulas to the digits given.

### 3. Can the correction be treated to first order?

Write the equation as $E=\gamma-\alpha E^2$ and insert it repeatedly in itself. To lowest order $E=\gamma$. The next step gives $E=\gamma-\alpha\gamma^2$. Its square is $\gamma^2-2\alpha\gamma^3+\dots$, which supplies the following term $+2\alpha^2\gamma^3$. With that term included, the coefficient of $\gamma^4$ in $E^2$ is $\alpha^2+4\alpha^2=5\alpha^2$. Hence

$$E=\gamma\left[1-\alpha\gamma+2(\alpha\gamma)^2-5(\alpha\gamma)^3+\dots\right].$$

For the 10 nm wire, the sums through first, second and third order are 0.02, 0.59 and $-0.74$ eV. None is near 0.206 eV, and the successive sums move away from it.

The reason is the square root in the closed formula. As a function of a complex variable $\gamma$, it has a branch point at $4\alpha\gamma=-1$. The power series therefore converges for $4\alpha|\gamma|<1$ and diverges for $4\alpha|\gamma|>1$. Here $4\alpha\gamma=3.74$. Since $\gamma\propto L^{-2}$, the wire in which $4\alpha\gamma=1$ has the side

$$L_c=L\sqrt{4\alpha\gamma}=10\sqrt{3.74}\ \text{nm}=19.3\ \text{nm}.$$

Convergence does not by itself make the first correction accurate. At $L_c$ one has $\gamma=E_g/4=0.0875$ eV. The quadratic formula gives $E=(\sqrt2-1)E_g/2=0.0725$ eV, whereas $\gamma-\alpha\gamma^2=3\gamma/4=0.0656$ eV, about 9% below it. First-order use of the correction belongs to wires still wider than this, where $\alpha\gamma\ll1$.

For narrow wires the opposite expansion is suitable. Solving $E^2+E_gE-P^2k^2=0$ in terms of $P$ gives

$$E=-\frac{E_g}{2}+\sqrt{P^2k^2+\frac{E_g^2}{4}}
\simeq Pk-\frac{E_g}{2}+\frac{E_g^2}{8Pk},$$

when $Pk$ is larger than $E_g/2$. In the present wire $Pk=0.761\times0.444=0.338$ eV, and the three terms give $0.3383-0.1750+0.0453=0.2086$ eV, within 2% of the full root. The leading term also shows that the confinement energy changes from a $1/L^2$ law in wide wires towards a $1/L$ law in narrow ones. This is a limit of the two-band model; at very large $k$ the omitted bands invalidate it.

### 4. Mass along the wire

For motion along $z$, replace $\psi(x,y)$ by $\psi(x,y)e^{ik_zz}$. The wall condition is unaffected, and the Laplacian adds $k_z^2$ to $k^2$. Thus

$$E(1+\alpha E)=\gamma+\frac{\hbar^2k_z^2}{2m}.$$

One derivative with respect to $k_z$, denoted by a prime, gives

$$(1+2\alpha E)E'=\frac{\hbar^2k_z}{m}.$$

A second derivative gives

$$2\alpha(E')^2+(1+2\alpha E)E''=\frac{\hbar^2}{m}.$$

At $k_z=0$ the first result makes $E'=0$. The effective mass defined by $E''=\hbar^2/m_z$ is therefore

$$m_z=m(1+2\alpha E)=0.023\times2.1765\,m_0=0.050\,m_0 .$$

With hard walls, confinement more than doubles the mass for transport along the wire. The finite barrier considered in part 5 makes this increase smaller, giving about $0.036\,m_0$. The formula $m(1+2\alpha E)$ holds only for the hard wall: at the lower level it would give $0.040\,m_0$, but part of the energy then resides in the barrier. In the grid calculation, the energy rise at $k_z=0.03$ nm⁻¹ gives $0.0501\,m_0$ as well.

This mass differs from $m(1+\alpha E)=0.037\,m_0$, the quantity that makes $\hbar^2k^2/2m(E)$ equal to the energy $E$. The first describes the curvature of the subband; the second relates energy to total wave number. It is the second that enters the wall-matching problem below.

### 5. What the model leaves out

**Bands and parameters.** A fuller Kane model includes a split-off energy $\Delta$, roughly 0.39 eV, and the free-electron kinetic term. If that term is kept for the conduction envelope only, the electron dispersion is

$$E=\frac{\hbar^2k^2}{2m_0}+\frac{P_3^2k^2}{3}\left[\frac{2}{E+E_g}+\frac1{E+E_g+\Delta}\right],$$

where $P_3$ is readjusted to keep $m=0.023\,m_0$. For the same $k^2$, the level is 0.215 eV, an increase of 0.009 eV. The split-off states are further away, so their contribution to the upward push weakens less rapidly as $E$ rises, and the free-electron term does not weaken at all. The increase is about 4% of the two-band level. The split-off band alone accounts for about 0.007 eV of it and the free-electron term alone for about 0.002 eV. Remote bands act the other way: multiplying the free-electron term by $1+2F$ with a typical $F\approx-2.9$, and refitting $P_3$ to the same mass, gives 0.204 eV, so the net shift from these band corrections is small and its sign is not settled. Band anisotropy has not been sized here.

The input mass matters more. With $0.026\,m_0$ and the same gap, the parabolic and Kane levels become 0.289 and 0.188 eV. Near 80 K, with a rough gap of 0.41 eV and the coupling $P$ held fixed, the relation $m\propto E_g$ gives a mass of $0.0269\,m_0$. The Kane level is then 0.191 eV, which is 0.015 eV below its room-temperature value.

**Temperature and the next subband.** The next two states, $(a,b)=(1,2)$ and $(2,1)$, have the parabolic energy $5\gamma/2$. The Kane formula places them at 0.388 eV, which is 0.182 eV above the first level. The parabolic spacing would be $3\gamma/2=0.49$ eV. At 300 K the thermal energy is 0.026 eV, so the hard-wall Kane spacing is about seven thermal energies. The finite barrier considered below reduces it to about 0.15 eV, some six thermal energies. Thermal occupation of the second pair is small as long as the Fermi level stays well below it.

**Dielectric surroundings.** An electron polarizes the interface between wire and oxide. A charging-energy scale for this effect is

$$\frac{e^2}{4\pi\varepsilon_0L}\left(\frac1{\varepsilon_{\rm ox}}-\frac1{\varepsilon_{\rm w}}\right).$$

With rough permittivities of 9 for a thick oxide and 15 for the wire, it is 0.006 eV. This is an order of magnitude, not a computed level shift. For an oxide more polarizable than the wire, such as HfO$_2$, the sign is reversed. For surroundings of permittivity 1 the bracket is 21 times larger and the scale rises to about 0.13 eV. This overstates the shift, since the image self-energy of a hard-wall cylinder of equal area is about 0.06 eV, but the effect could not be dismissed for a bare wire.

**Penetration of the wall.** The largest change found for the oxide-clad wire comes from replacing the hard wall by a finite barrier. Consider

$$-\nabla\!\cdot\left[\frac{\hbar^2}{2m(\mathbf r,E)}\nabla\psi\right]+V(\mathbf r)\psi=E\psi .$$

Inside, $V=0$ and the mass is $m(1+\alpha E)$. Outside, $V=2.5$ eV and the mass is $m_b=0.25\,m_0$. A two-dimensional finite-element solution gives a first level of 0.127 eV. If the mass inside is held at $m$, while the barrier is unchanged, the level is 0.146 eV. The finite grid leaves an uncertainty of up to about 0.001 eV in each of these levels. Relative to the hard-wall Kane result, the finite barrier lowers the level by 0.079 eV. The Kane lowering itself shrinks from 0.121 to 0.019 eV.

A matching estimate explains this contraction. Outside a flat wall the envelope decays as $e^{-\kappa s}$, with $s$ the distance from the wall and

$$\kappa=\frac{\sqrt{2m_b(V-E)}}{\hbar}.$$

Continuity of $\psi$ and of its normal derivative divided by the mass makes the inner wave approach the wall with the extrapolation length

$$\delta=\frac{|\psi|}{|\partial\psi/\partial s|_{\rm in}}=\frac{m_b}{m_{\rm in}\kappa}.$$

For both calculations $\kappa\approx3.9$ nm⁻¹, a decay length of only about 0.25 nm. The mass ratio, however, makes $\delta$ much longer: 2.8 nm for the parabolic mass and 2.0 nm for the heavier Kane mass. The inner wave is thus far from zero at the wall even though it decays quickly beyond it.

Treating the two directions separately, the symmetric inner wave $\cos(qs')$, with $s'$ measured from the centre, satisfies $q\tan(qL/2)=1/\delta$. The two values of $\delta$ give $q=0.209$ and $0.228$ nm⁻¹. The corresponding energies $2\hbar^2q^2/2m$ are 0.145 and 0.172 eV. Putting the first into the Kane formula would give 0.110 eV, a lowering of 0.035 eV. But the heavier inner mass shortens $\delta$ and raises $q$; the second value gives 0.126 eV. About 0.016 eV is thereby returned, leaving the net lowering near 0.019 eV. These estimates agree with the two-dimensional levels to about 0.001 eV.

**Comparison with real wires.** The mass and gap are typical rough values for InAs near room temperature, and a 10 nm width is a strongly confined but relevant device size. An oxide barrier of a few eV is also a reasonable scale, but its effective mass is uncertain, and a single-band description of the oxide is itself approximate. With the barrier height unchanged, oxide masses of $0.1\,m_0$ and $0.5\,m_0$ give first levels of 0.150 and 0.107 eV, and Kane lowerings of about 0.035 and 0.011 eV. The value 0.127 eV therefore shows the sensitivity to the wall; it is not a prediction for a particular device. Gate fields and surface charge also bend the bands, which violates the flat-potential assumption by an amount not estimated here. The fall from 0.33 to 0.21 eV is the result for the stated hard-wall problem. For an oxide-clad wire, the wall and the nonparabolic band must be treated together, because each changes the effect of the other. The main computed levels are collected in the numerical output; the matching estimates follow from the formulas given here.

## Computed values

```
Wire side: 10.0 nm
Band-edge mass (rough): 0.023 m0
Gap at 300 K (rough): 0.35 eV
hbar^2/(2 m0): 0.03810 eV nm^2
Transverse k^2: 0.19739 nm^-2
Kane alpha: 2.8571 1/eV
Coupling P: 0.7614 eV nm
Parabolic level gamma: 0.3270 eV = 0.01202 hartree
alpha*gamma: 0.9342
Square root of 1+4*alpha*gamma: 2.1765
Kane level: 0.2059 eV = 0.00757 hartree
Valence-branch root: -0.5559 eV
Lowering by Kane correction: 0.1211 eV
Kane level from coupled-envelope grid: 0.2059 eV
Conduction weight, formula: 0.7297
Conduction weight, grid: 0.7297
Mass along wire, formula: 0.0501 m0
Mass along wire, grid: 0.0501 m0
Second Kane level: 0.3878 eV
Spacing of first two levels: 0.1819 eV
Series through first order in alpha: 0.0215 eV
Series through second order in alpha: 0.5923 eV
Series through third order in alpha: -0.7408 eV
Smallest side for series convergence: 19.33 nm
Split-off energy (rough): 0.39 eV
Level with split-off band and free term: 0.2149 eV
Shift from these two: +0.0091 eV
Gap when cold, near 80 K (rough): 0.41 eV
Mass when cold at fixed P: 0.0269 m0
Kane level when cold: 0.1906 eV
Alternative band-edge mass (rough): 0.026 m0
Parabolic level for that mass: 0.2893 eV
Kane level for that mass: 0.1881 eV
Thermal energy at 300 K: 0.0259 eV
Permittivities, wire and oxide (rough): 15, 9
Dielectric self-energy scale: 0.0064 eV
Oxide barrier (rough): 2.5 eV
Oxide barrier mass (rough): 0.25 m0
Parabolic level, finite barrier: 0.146 eV
Kane level, finite barrier: 0.127 eV
Kane lowering, finite barrier: 0.019 eV
Shift of Kane level by finite barrier: -0.079 eV
```
